# Oxide thickness on silicon from the photoelectron intensity ratio: test program

```python
"""Oxide thickness from photoelectron intensities.

Result under test: for a uniform oxide on silicon, R = R0 at normal emission
implies d = L ln 2, which is about 2.36 nm for L = 3.4 nm.
R  = oxide signal / substrate signal for the film of thickness d
R0 = thick-oxide signal / bare-substrate signal
L  = attenuation length in the oxide; angles are from the surface normal.
The signals are integrated over depth and the thickness is found by a root
search, so the logarithmic formula is not used to obtain it.
Lengths are in nm.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq

L = 3.4
STRENGTH_RATIO = 0.5   # oxide / silicon emission per unit depth, model value
L_SILICON = 3.0        # attenuation length inside silicon, model value


def oxide_signal(d, length=L, cosine=1.0, strength=STRENGTH_RATIO):
    return quad(lambda z: strength * np.exp(-z / (length * cosine)),
                0, d, epsabs=1e-12, epsrel=1e-11)[0]


def substrate_signal(d, length=L, cosine=1.0, inside=L_SILICON):
    return quad(lambda s: np.exp(-d / (length * cosine)
                                 - s / (inside * cosine)),
                0, np.inf, epsabs=1e-12, epsrel=1e-11)[0]


def find_thickness(relative_ratio=1.0, length=L, substrate_length=None,
                   cosine=1.0, strength=STRENGTH_RATIO, inside=L_SILICON):
    """Thickness at which R / R0 equals relative_ratio."""
    if substrate_length is None:
        substrate_length = length
    thick = oxide_signal(np.inf, length, cosine, strength)
    bare = substrate_signal(0.0, substrate_length, cosine, inside)

    def mismatch(d):
        ratio = (oxide_signal(d, length, cosine, strength)
                 / substrate_signal(d, substrate_length, cosine, inside))
        return ratio / (thick / bare) - relative_ratio

    return brentq(mismatch, 0.001, 15.0, xtol=1e-11)


# Main result, from depth integrals and a root search
d_main = find_thickness()
assert abs(d_main - L * np.log(2)) < 1e-7
assert round(d_main, 2) == 2.36

# Exponential law from successive small losses in thin slices
slices = 100000
slice_loss = d_main / slices / L
transmission = np.prod(np.full(slices, 1.0 - slice_loss))
assert abs(transmission - 0.5) < 1e-5   # finite slice width

# Each signal is half of its own reference
thick_oxide = oxide_signal(np.inf)
bare_silicon = substrate_signal(0.0)
R0 = thick_oxide / bare_silicon
film_oxide = oxide_signal(d_main)
film_silicon = substrate_signal(d_main)
oxide_fraction = film_oxide / thick_oxide
silicon_fraction = film_silicon / bare_silicon
assert abs(oxide_fraction - 0.5) < 1e-7
assert abs(silicon_fraction - 0.5) < 1e-7

# The ratio rises steadily, so the thickness is unique
grid = np.linspace(0.1, 12.0, 60)
ratios = np.array([oxide_signal(d) / substrate_signal(d) for d in grid])
assert np.all(np.diff(ratios) > 0)

# The general formula for other ratios and angles
for r in (0.2, 1.0, 3.0):
    for degrees in (0.0, 35.0, 60.0):
        c = np.cos(np.radians(degrees))
        assert abs(find_thickness(r, cosine=c)
                   - L * c * np.log(1 + r)) < 1e-7
d_60 = find_thickness(cosine=np.cos(np.radians(60.0)))

# Other emission strength and silicon attenuation length: same thickness
d_other = find_thickness(strength=0.8, inside=2.0)
assert abs(d_other - d_main) < 1e-7

# Errors in the measured ratio and in L
ratio_error = 0.05
d_high = find_thickness(1 + ratio_error)
d_low = find_thickness(1 - ratio_error)
linear_shift = L * ratio_error / 2
assert abs((d_high - d_low) / 2 - linear_shift) < 1e-3  # cubic remainder
L_high = 1.1 * L
d_L_high = find_thickness(length=L_high)
assert abs(d_L_high / d_main - 1.1) < 1e-7

# Mistaken reading: equal peak areas, R = 1
d_equal_areas = find_thickness(1 / R0)
assert abs(oxide_signal(d_equal_areas)
           / substrate_signal(d_equal_areas) - 1) < 1e-7
assert abs(d_equal_areas - L * np.log(1 + 1 / R0)) < 1e-7
assert d_equal_areas - d_main > 0.1

# Slightly different attenuation lengths of the two lines
epsilon = 0.01
d_split = find_thickness(substrate_length=L * (1 + epsilon))
d_split_linear = L * np.log(2) * (1 + epsilon / 2)
assert abs(d_split - d_split_linear) < L * epsilon**2  # second order
assert d_split - d_main > 0.005

# Two equal areas with thicknesses mean - a and mean + a
a = 1.0


def patch_mismatch(mean):
    oxide = oxide_signal(mean - a) + oxide_signal(mean + a)
    silicon = substrate_signal(mean - a) + substrate_signal(mean + a)
    return oxide / silicon / R0 - 1


mean_patches = brentq(patch_mismatch, a, 10.0, xtol=1e-11)
assert abs(mean_patches - L * np.log(2 * np.cosh(a / L))) < 1e-7
assert mean_patches > d_main

print(f"Attenuation length L in oxide: {L:.1f} nm")
print(f"Model emission strength ratio, oxide/silicon: {STRENGTH_RATIO:.1f}")
print(f"Model attenuation length inside silicon: {L_SILICON:.1f} nm")
print(f"Reference ratio R0: {R0:.4f}")
print(f"ln 2: {np.log(2):.4f}")
print(f"Thickness for R = R0, normal emission: {d_main:.4f} nm")
print(f"Same thickness, rounded: {d_main:.2f} nm = {10*d_main:.1f} angstrom")
print(f"Oxide signal / thick-oxide signal: {oxide_fraction:.4f}")
print(f"Silicon signal / bare-silicon signal: {silicon_fraction:.4f}")
print(f"Transmission from {slices} thin slices: {transmission:.6f}")
print(f"Thickness with strength 0.8, silicon length 2.0 nm: {d_other:.4f} nm")
print(f"Thickness if R = R0 is found at 60 degrees: {d_60:.4f} nm")
print(f"Thickness for R/R0 = {1-ratio_error:.2f}: {d_low:.4f} nm")
print(f"Thickness for R/R0 = {1+ratio_error:.2f}: {d_high:.4f} nm")
print(f"Linear estimate of that shift: {linear_shift:.4f} nm")
print(f"L raised by 10 percent: {L_high:.2f} nm")
print(f"Thickness with the raised L: {d_L_high:.4f} nm")
print(f"Thickness for equal peak areas, R = 1: {d_equal_areas:.4f} nm")
print(f"Relative difference of the two lengths: {epsilon:.2f}")
print(f"Thickness with that difference: {d_split:.4f} nm")
print(f"Its first-order estimate: {d_split_linear:.4f} nm")
print(f"Patch deviation from mean thickness: {a:.1f} nm")
print(f"Mean thickness of patched film with R = R0: {mean_patches:.4f} nm")
print("verified")
```

Running it gives:

```
Attenuation length L in oxide: 3.4 nm
Model emission strength ratio, oxide/silicon: 0.5
Model attenuation length inside silicon: 3.0 nm
Reference ratio R0: 0.5667
ln 2: 0.6931
Thickness for R = R0, normal emission: 2.3567 nm
Same thickness, rounded: 2.36 nm = 23.6 angstrom
Oxide signal / thick-oxide signal: 0.5000
Silicon signal / bare-silicon signal: 0.5000
Transmission from 100000 thin slices: 0.499999
Thickness with strength 0.8, silicon length 2.0 nm: 2.3567 nm
Thickness if R = R0 is found at 60 degrees: 1.1784 nm
Thickness for R/R0 = 0.95: 2.2706 nm
Thickness for R/R0 = 1.05: 2.4407 nm
Linear estimate of that shift: 0.0850 nm
L raised by 10 percent: 3.74 nm
Thickness with the raised L: 2.5924 nm
Thickness for equal peak areas, R = 1: 3.4576 nm
Relative difference of the two lengths: 0.01
Thickness with that difference: 2.3684 nm
Its first-order estimate: 2.3685 nm
Patch deviation from mean thickness: 1.0 nm
Mean thickness of patched film with R = R0: 2.5017 nm
verified
```
